# The central line of a spin 9/2: a wrong pulse length and its repair

## Premises

**At the Hamiltonian.** A spin $I$ has states with $I_z|m\rangle=m|m\rangle$ and ladder elements

$$\langle m+1|I_+|m\rangle=c_m=\sqrt{I(I+1)-m(m+1)} .\tag{1}$$

Spin operators are dimensionless, and Hamiltonians are divided by $\hbar$. In the frame rotating with the carrier, a rectangular pulse is described by

$$H=-\delta I_z+AI_z^2+\omega_1I_x .\tag{2}$$

Here $\delta$ is the carrier offset, $A>0$ the quadrupole coefficient and $\omega_1>0$ the drive amplitude. The model keeps the quadrupole interaction to first order and the co-rotating part of the drive, and it contains no relaxation or spin–spin coupling. The traceless part of the density operator starts as $\rho(0)=I_z$, with its prefactor scaled out, and obeys $\dot\rho=-i[H,\rho]$.

**At the symbol $\omega_Q$.** By (2), the line $m\leftrightarrow m+1$ is resonant at $\delta=A(2m+1)$. For half-integer $I$ the central line $-\tfrac12\leftrightarrow\tfrac12$ lies at $\delta=0$, and the satellites lie at even multiples of $A$. For $I=1$ the two lines lie at $\pm A$. We let $\omega_Q$ denote the offset of the innermost satellite, so $A=\omega_Q/2$ for half-integer spin and $A=\omega_Q$ for spin 1.

**At the single-transition operators.** For two different levels $r$ and $s$, define

$$I_x^{rs}=\tfrac12\big(|r\rangle\langle s|+|s\rangle\langle r|\big),\qquad I_y^{rs}=-\tfrac i2\big(|r\rangle\langle s|-|s\rangle\langle r|\big),$$

$$I_z^{rs}=\tfrac12\big(|r\rangle\langle r|-|s\rangle\langle s|\big).$$

The superscript "ct" stands for the central pair, $r=\tfrac12$ and $s=-\tfrac12$. The central-line signal at the end of a pulse of length $t$ is defined as

$$S(t)=-2\,\mathrm{Tr}\big[\rho(t)\,I_y^{\rm ct}\big].\tag{3}$$

With this normalisation, turning $I_z^{\rm ct}$ into $-I_y^{\rm ct}$ gives $S=1$.

**At the setting.** We represent $^{93}$Nb, with the given spin $I=9/2$, in a LiNbO$_3$ crystal by a model in which all nuclei share one value of $A$. The satellite offset is assumed to be $\omega_Q/2\pi$ = 1000 kHz, and the drive is set to $\omega_1/2\pi$ = 25 kHz. The numbers that follow belong to this model. The carrier is at $\delta=0$ unless a satellite is named.

## The attempt, which is wrong

The aim is the shortest pulse that turns the central line through 90°.

**(W1)** For $A=0$ the pulse rotates the whole spin, $\rho=I_z\cos\omega_1t-I_y\sin\omega_1t$. The non-selective 90° length is therefore $t_{\rm ns}=\pi/(2\omega_1)$, which is 10 µs.

**(W2)** In the model $\omega_Q$ is 40 times $\omega_1$, so the central pair is treated as an isolated two-level system. Its two levels have the same $Am^2$, and its part of $\rho(0)$ is $I_z^{\rm ct}$.

**(W3)** The pair is a fictitious spin 1/2, so it is driven by $H^{\rm ct}=\omega_1I_x^{\rm ct}$, and the length $t_{\rm ns}$ can be kept.

**(W4)** Hence $S=\sin\omega_1t$. **Wrong answer:** the central signal reaches its first maximum at 10 µs and stays positive until 20 µs.

## The symptom

**Beside (W4), at small $t$.** The initial slope can be found without isolating any pair. Since $I_z^2$ commutes with $\rho(0)=I_z$, equation (2) gives $\dot\rho(0)=-\omega_1I_y$ whatever the value of $A$. Equation (1) gives $\mathrm{Tr}(I_yI_y^{\rm ct})=c_{-1/2}/2$, and $c_{-1/2}=5$ for $I=9/2$. Therefore

$$\dot S(0)=c_{-1/2}\,\omega_1=5\omega_1 .\tag{4}$$

The attempt has the slope $\omega_1$, so it contradicts the equation of motion from which it started.

**Beside (W4), at finite $t$.** The table sets the attempt against the ten-level solution $\rho(t)=e^{-iHt}I_ze^{iHt}$, evaluated with the full matrix (2). The last column is the mended result derived below.

| $t/t_{\rm ns}$ | $t$ (µs) | Wrong: $\sin\omega_1t$ | Ten levels | Mended: $\sin5\omega_1t$ |
|---|---|---|---|---|
| 1/5 | 2 | 0.309 | 0.993 | 1.000 |
| 2/5 | 4 | 0.588 | -0.003 | 0 |
| 1/2 | 5 | 0.707 | -0.713 | -0.707 |
| 3/5 | 6 | 0.809 | -1.014 | -1.000 |
| 1 | 10 | 1.000 | 1.013 | 1.000 |

Halving the supposed 90° pulse inverts the line, whereas half of a true 90° pulse would leave a positive signal. In the last row all three columns nearly agree, so a reading taken at $t_{\rm ns}$ alone does not expose the slip.

## The faulty line

**Beside (W3).** The fault lies here. The spin-1/2 commutation rules fix how $I_x^{\rm ct}$ rotates the other two operators of the pair, but they do not fix the coefficient with which $I_x^{\rm ct}$ enters $H$. That coefficient comes from the matrix element of the real spin,

$$\langle\tfrac12|\omega_1I_x|-\tfrac12\rangle=\tfrac12c_{-1/2}\,\omega_1 .$$

Line (W3) puts $\omega_1/2$ in its place. This amounts to setting $c_{-1/2}=1$, which is the value for $I=1/2$.

## The mended derivation

**At the algebra.** Within one pair the three operators are one half of the Pauli matrices, so

$$[I_x^{rs},I_y^{rs}]=iI_z^{rs},\tag{5}$$

with cyclic permutations. For three different levels $r$, $s$, $t$, orthogonality leaves one term in each product: $I_x^{rt}I_x^{st}=\tfrac14|r\rangle\langle s|$ and $I_x^{st}I_x^{rt}=\tfrac14|s\rangle\langle r|$. Subtraction gives

$$[I_x^{rt},I_x^{st}]=\tfrac14\big(|r\rangle\langle s|-|s\rangle\langle r|\big)=\tfrac i2I_y^{rs}.\tag{6}$$

Two transitions that share a level thus fail to commute, and their commutator acts on the pair formed by their other two levels.

**At the drive.** Writing $I_x=(I_++I_-)/2$ and using (1) gives

$$I_x=\sum_{m=-I}^{I-1}c_m\,I_x^{m+1,m},\qquad c_m^2=\big(I+\tfrac12\big)^2-\big(m+\tfrac12\big)^2 .\tag{7}$$

By (6), neighbouring terms of this sum do not generate independent rotations. The rate $\omega_1$ in (W1) belongs to the whole sum and cannot be assigned to a single term.

**At the word "selective".** Put the carrier on one line, $\delta=A(2m+1)$. Up to a constant, the diagonal element of (2) for level $k$ is then $A(k-m-\tfrac12)^2$. The levels $m$ and $m+1$ are degenerate, and their outer neighbours lie higher by twice $A$. First-order perturbation theory mixes these neighbours into the pair with amplitudes of magnitude $\tfrac14c_{m\pm1}\,\omega_1/A$. Since $c_m\le I+\tfrac12$ by (7), the mixing is small when

$$\tfrac12\big(I+\tfrac12\big)\,\omega_1\ll A .\tag{8}$$

For the central line of the model the amplitude is 0.061, which supports (W2).

**At the nutation rate.** To leading order under (8), the pair evolves with the part of (2) that lies within it,

$$H^{m+1,m}=c_m\omega_1I_x^{m+1,m}+\text{constant}.$$

Within the pair, $\rho(0)$ equals $I_z^{m+1,m}$ plus a multiple of the identity, which does not evolve. Equation (5) then gives

$$I_z^{m+1,m}\;\to\;I_z^{m+1,m}\cos\Omega_mt-I_y^{m+1,m}\sin\Omega_mt,$$

$$\Omega_m=\omega_1\sqrt{I(I+1)-m(m+1)} .\tag{9}$$

For the central line $m=-\tfrac12$, the root equals $I+\tfrac12$, and

$$S=\sin\!\big[(I+\tfrac12)\,\omega_1t\big],\qquad t_{90}^{\rm ct}=\frac{t_{\rm ns}}{I+\frac12}.\tag{10}$$

This has the slope required by (4). Over the five tabulated pulse lengths it differs from the ten-level solution by at most 0.014. For $A=0$, inserting (W1) into (3) gives $S=5\sin\omega_1t$ instead. The selective signal therefore oscillates five times as fast as the non-selective one with one fifth of its amplitude, and the two start with the same slope.

**At the satellites.** Equation (9) gives each line of the spin 9/2 its own 90° length, $\pi/(2\Omega_m)$, when the carrier is placed on that line. Lines related by $m\to-m$ share their values.

| Line | $c_m$ | $\Omega_m/2\pi$ (kHz) | 90° length (µs) |
|---|---|---|---|
| $-1/2\leftrightarrow1/2$ | $5$ | 125 | 2 |
| $1/2\leftrightarrow3/2$ | $\sqrt{24}$ | 122 | 2.04 |
| $3/2\leftrightarrow5/2$ | $\sqrt{21}$ | 115 | 2.18 |
| $5/2\leftrightarrow7/2$ | $4$ | 100 | 2.50 |
| $7/2\leftrightarrow9/2$ | $3$ | 75 | 3.33 |

**At the multiple-quantum pairs.** At $\delta=0$ each pair $\pm m$ is degenerate without the drive, but for $m\ge1$ the operator $I_x$ has no element between its two levels. The Hamiltonian is unchanged by $m\to-m$, so it splits into two blocks in the basis

$$|m,\pm\rangle=\big(|m\rangle\pm|-m\rangle\big)/\sqrt2,\qquad m>0 .$$

For integer spin, $|0\rangle$ joins the symmetric block. In this basis

$$I_x^{m,-m}=\tfrac12\big(|m,+\rangle\langle m,+|-|m,-\rangle\langle m,-|\big).$$

Under (8) the eigenstates approach $|m,\pm\rangle$, with energies $E_\pm$. The effective Hamiltonian of the pair is then $(E_+-E_-)I_x^{m,-m}$ plus a constant, so the nutation rate is the splitting $E_+-E_-$.

**At the spin-1 double quantum.** The state $|1,-\rangle$ is uncoupled and has $E_-=\omega_Q$. The state $|1,+\rangle$ couples to $|0\rangle$, of energy zero, with the element $\omega_1$. The upper root of this block is $E_+=\tfrac12\omega_Q+\sqrt{\tfrac14\omega_Q^2+\omega_1^2}$. For $\omega_1\ll\omega_Q$,

$$\Omega_{\rm DQ}=\sqrt{\tfrac14\omega_Q^2+\omega_1^2}-\tfrac12\omega_Q\simeq\frac{\omega_1^2}{\omega_Q}.\tag{11}$$

**At the spin-3/2 triple quantum.** After subtraction of the constant $A/4$, the blocks in the basis $|\tfrac32,\pm\rangle$, $|\tfrac12,\pm\rangle$ are

$$H_\pm=\begin{pmatrix}\omega_Q&\frac{\sqrt3}{2}\omega_1\\ \frac{\sqrt3}{2}\omega_1&\pm\omega_1\end{pmatrix}.$$

Their upper roots are $E_\pm=\tfrac12(\omega_Q\pm\omega_1)+\tfrac12\sqrt{(\omega_Q\mp\omega_1)^2+3\omega_1^2}$. In the expansion of the difference for $\omega_1\ll\omega_Q$, the terms of first and second order cancel, leaving

$$\Omega_{\rm TQ}\simeq\frac{3\omega_1^3}{2\omega_Q^2}.\tag{12}$$

**At the triple quantum of spin 9/2.** For any half-integer $I\ge3/2$ the two blocks differ in one entry, the diagonal element $\pm c_{-1/2}\omega_1/2$ of $|\tfrac12,\pm\rangle$. This entry first reaches the energy of $|\tfrac32,\pm\rangle$ in third order, through the term $(c_{1/2}\omega_1/2)^2(\pm c_{-1/2}\omega_1/2)/\omega_Q^2$. The splitting to leading order under (8) is therefore

$$\Omega_{\rm TQ}\simeq\frac{c_{1/2}^2\,c_{-1/2}}{4}\,\frac{\omega_1^3}{\omega_Q^2}.\tag{13}$$

The prefactor is $3/2$ for $I=3/2$, in agreement with (12), and 30 for $I=9/2$. In the model, (13) gives $\Omega_{\rm TQ}/2\pi$ = 0.469 kHz, and diagonalising the ten-level matrix gives 0.466 kHz. A pulse of length $t_{\rm ns}$ turns this pair through 1.7°, so the non-selective length is no 90° pulse for the triple quantum either.

## The size of the error

**At the pulse length.** By (10), the central 90° pulse of the model lasts 2 µs. The attempt's 10 µs is five times too long and turns the central pair through 450°. To obtain a 90° turn with the length $t_{\rm ns}$, the drive has to be lowered to 5 kHz.

**At the agreement in the last row of the first table.** With the kept length, (10) gives $S=\sin[(I+\tfrac12)\pi/2]$. This equals $0$, $-1$, $0$ and $1$ for $I=3/2$, $5/2$, $7/2$ and $9/2$. For spin 9/2 the excess angle is one full turn, which hides the error in the signal. At $t=nt_{\rm ns}$ with integer $n$ the excess is $n$ full turns, so the null at $2t_{\rm ns}$ hides it as well.

**At the cost of the extra turn.** Let the drive vary over the sample as $\omega_1(1+x)$, with $x$ Gaussian, of zero mean and of assumed standard deviation $\sigma$ = 0.1. Give all spins equal weight in the signal, and apply (10) to each. For a nominal angle $\theta$, the part of $\sin(\theta+\theta x)$ that is odd in $x$ averages to zero, and

$$\langle S\rangle=\sin\theta\,\langle\cos\theta x\rangle=\sin\theta\;e^{-\theta^2\sigma^2/2}.\tag{14}$$

The exponent for $\theta=5\pi/2$ is 25 times that for $\theta=\pi/2$. The mended pulse gives $\langle S\rangle$ = 0.988, which is also what the attempt predicts for its own pulse. The kept pulse in fact gives 0.735, a loss of 25.6 % relative to the mended one.